# Relativistic NMR shielding of 1s one-electron ions with a point nucleus, part 2

We seek the NMR shielding $\sigma$ of a $1s$ one-electron ion from the Dirac equation with a point nucleus, and the origin of $97/108$ in $\sigma=Z\alpha^2/3+(97/108)Z^3\alpha^4+\dots$. The first term is the Lamb term. The questioner also found the $s_{1/2}$ linear system singular.

Units are Hartree atomic units, $c=1/\alpha$. The shielding energy is $+\sigma\,\boldsymbol\mu\cdot\mathbf B$, with nuclear moment $\boldsymbol\mu$ and field $\mathbf B$. Set $z=Z\alpha$, $\gamma=\sqrt{1-z^2}$ (with $\gamma>1/2$), $a=\sqrt{1+\gamma}$, $b=\sqrt{1-\gamma}$, so $ab=z$, $Z=cab$. Two channels enter, $\kappa=-1$ ($s_{1/2}$) and $\kappa=2$ ($d_{3/2}$):
$$\sigma=\tfrac49 S_{-1}+\tfrac29 S_{2}.$$
Closure gives $S_\kappa\to Z\alpha^2/2$ for small $Z$.

On radial functions $(P,Q)$,
$$h_\kappa=\begin{pmatrix}c^2-Z/r & c(-\partial_r+\kappa/r)\\ c(\partial_r+\kappa/r) & -c^2-Z/r\end{pmatrix}.$$
The ground state is $\phi_a=Nf(a,-b)$, with $f=r^\gamma e^{-Zr}$, $E_a=c^2\gamma$, $N^2\int f^2r^k\,dr=\tfrac12\langle r^k\rangle$ and
$$\langle r\rangle=\frac{2\gamma+1}{2Z},\qquad\langle r^{-1}\rangle=\frac Z\gamma,\qquad\langle r^{-2}\rangle=\frac{2Z^2}{\gamma(2\gamma-1)}.$$

The matrix $\tau$ swaps $P$ and $Q$, and $R^{(k)}_{na}=\langle n|r^k\tau|a\rangle$. The response $\delta_B$ obeys
$$(h_\kappa-E_a)\,\delta_B=-(r\tau-\lambda)\phi_a,\qquad S_\kappa=\int_0^\infty r^{-2}\,\phi_a\cdot\tau\delta_B\,dr .$$
For $\kappa=2$, $\lambda=0$. For $\kappa=-1$, $\lambda=R^{(1)}_{aa}=-(2\gamma+1)/2c$ and $\langle\phi_a|\delta_B\rangle=0$; the Breit factor is $g=2(1+2\gamma)/3$.

For constant $v_n=(p_n,q_n)$, $(h_\kappa-E_a)fr^nv_n=f[r^{n-1}K_nv_n+r^nMv_n]$, with
$$K_n=\begin{pmatrix}-Z& c(\kappa-\gamma-n)\\ c(\kappa+\gamma+n)&-Z\end{pmatrix},$$
$$Mv=c^2(bp+aq)\,(b,-a),$$
$$K_n(a,-b)=c\,\big(-b(1+\kappa-n),\ a(1+\kappa+n)\big).$$
After division by $Nf$, a source $-(r^k\tau-\lambda)\phi_a$ reads $r^k(b,-a)+\lambda(a,-b)$. Integrands use $aq-bp\equiv w(v)$.

For $\kappa=-1$ the solution is $\delta_B=Nf(v_0+v_1r)$, $v_0=t_0(a,-b)$, $t_0=-(2\gamma+1)/2c^3$. In this channel $w(v_0)=z(2\gamma+1)/c^3$, $w(v_1)=(2\gamma^2+\gamma-2)/c^2$, and $S_{-1}=\tfrac12[w(v_1)\langle r^{-1}\rangle+w(v_0)\langle r^{-2}\rangle]$, so
$$S_{-1}=Z\alpha^2\Big[\frac{3}{2\gamma-1}-\frac{2}{\gamma}-\frac12\Big].$$

### The channel $\kappa=2$

Here $\delta_B$ is not of the form $f$ times a polynomial. The matrices $K_0$ and $K_1$ are invertible ($\det K_0=-3c^2$, $\det K_1=-2c^2b^2$), which forces $v_0=v_1=0$. A highest term of degree $n\ge2$ must satisfy $Mv_n=0$, so it lies along $(a,-b)$, and the order below requires $K_n(a,-b)\propto(b,-a)$, which holds only for $n=0$.

The other source does terminate. Let $(h_2-E_a)\delta_\mu=-r^{-2}\tau\phi_a$ and try $\delta_\mu=Nf(v_{-1}/r+v_0)$.

Order $r^{-2}$: $K_{-1}v_{-1}=(b,-a)$, with $K_{-1}=\begin{pmatrix}-Z&c(3-\gamma)\\c(1+\gamma)&-Z\end{pmatrix}$ and $\det K_{-1}=c^2(1+\gamma)[(1-\gamma)-(3-\gamma)]=-2c^2a^2$. Inverting,

$$v_{-1}=\frac{\big(-Zb+c(3-\gamma)a,\ -c(1+\gamma)b+Za\big)}{-2c^2a^2}=\frac{(2ca,\,0)}{-2c^2a^2}=\Big(-\frac1{ca},\,0\Big).$$

Order $r^0$: $Mv_0=0$, so $v_0=t(a,-b)$.

Order $r^{-1}$: $K_0v_0+Mv_{-1}=0$, with $K_0(a,-b)=-3c(b,-a)$ and $Mv_{-1}=-(cb/a)(b,-a)$. The two vectors are parallel, and $t=-b/3a$.

The source $r^{\gamma-2}$ is not square integrable, so $\delta_\mu$ is used only as an auxiliary function and the exchange must be justified. Only the derivative terms of $h_\kappa$ are not symmetric, and they give

$$\delta_\mu\cdot(h-E_a)\delta_B-\delta_B\cdot(h-E_a)\delta_\mu=c\,\frac{d}{dr}\big(P_BQ_\mu-P_\mu Q_B\big).$$

At the origin $\delta_B\sim r^{\gamma_2}$ with $\gamma_2=\sqrt{4-z^2}>\sqrt3$, and $\delta_\mu\sim r^{\gamma-1}$, so the boundary term vanishes as $r^{\gamma_2+\gamma-1}$; at infinity both decay. Integrating, $S_2=\int r\,\phi_a\cdot\tau\delta_\mu\,dr=\tfrac12[w(v_{-1})+w(v_0)\langle r\rangle]$. With $w(v_{-1})=b/(ca)=Z\alpha^2/(1+\gamma)$ and $w(v_0)=-2abt=\tfrac23(1-\gamma)=\tfrac23Z^2\alpha^2/(1+\gamma)$,

$$S_2=\frac{Z\alpha^2}{1+\gamma}\Big[\frac12+\frac{2\gamma+1}{6}\Big]=Z\alpha^2\frac{\gamma+2}{3(1+\gamma)} .$$

### The expansion

Let $y=z^2$, so $\gamma=1-\tfrac y2-\tfrac{y^2}8-\tfrac{y^3}{16}-\dots$. Then $1/\gamma=1+\tfrac y2+\tfrac{3y^2}8$. Also $2\gamma-1=1-y-\tfrac{y^2}4$, whose inverse is $1+(y+\tfrac{y^2}4)+y^2=1+y+\tfrac54y^2$. Therefore

$$\frac{S_{-1}}{Z\alpha^2}=\Big(3-2-\frac12\Big)+(3-1)y+\Big(\frac{15}4-\frac34\Big)y^2=\frac12+2y+3y^2 .$$

For the other channel, $S_2/Z\alpha^2=\tfrac13[1+1/(1+\gamma)]$ and $1/(1+\gamma)=(1-\gamma)/y=\tfrac12+\tfrac y8+\tfrac{y^2}{16}$, giving $\tfrac12+\tfrac y{24}+\tfrac{y^2}{48}$. Both start at $1/2$, as closure predicted. With the weights,

$$\frac29+\frac19=\frac13,\qquad\frac89+\frac1{108}=\frac{97}{108},\qquad\frac43+\frac1{216}=\frac{289}{216}.$$

Of the $97/108$, the part $96/108$ is from $s_{1/2}$. The singularity nearest to $y=0$ is $2\gamma=1$ at $y=3/4$, which is the radius of convergence. One error is easy to diagnose. The $t_0$ term of $S_{-1}$ contributes $3y$ at first order and the $v_1$ term contributes $(1-\tfrac52y)(1+\tfrac y2)/2=\tfrac12-y$. Omitting $t_0$ leaves the Lamb term intact and turns the next coefficient into $-\tfrac49+\tfrac1{108}=-\tfrac{47}{108}$.

### Radial numerics

Use the source built from $r\tau\phi_a$ in both channels, so that $r^{-2}$ appears only in the final integral. Put $x=Zr$, $(P_a,Q_a)=\sqrt Z(p,q)$, $\hat\lambda=Z\lambda$ and $\delta_B=\sqrt Z\,(D_P,D_Q)/(cZ^2)$. Solve the second row of the equation for $P_B'$ and the first for $Q_B'$, divide by $Z$, use $c/Z=1/z$ and $Z/c=z$, and multiply by $x$ to pass to $t=\ln x$:

$$\frac{dD_P}{dt}=-\kappa D_P+\Big[\frac{1+\gamma}zx+z\Big]D_Q-x(xp-\hat\lambda q),$$

$$\frac{dD_Q}{dt}=\kappa D_Q+\Big[\frac{1-\gamma}zx-z\Big]D_P+x(xq-\hat\lambda p).$$

The powers of $Z$ cancel in the integral, $S_\kappa=\alpha\int x^{-2}(pD_Q+qD_P)\,dx$, so $\sigma/Z\alpha^2$ depends on $z$ alone. Evaluate $1-\gamma$ as $z^2/(1+\gamma)$ to avoid cancellation.

Integrate a particular solution and the regular homogeneous solution outward from $x=10^{-10}$. The latter starts as $x^{\gamma_\kappa}$, $\gamma_\kappa=\sqrt{\kappa^2-z^2}$, with $Q/P=(\gamma_\kappa+\kappa)/z$, which follows from the $x\to0$ form of the first equation. Integrate a particular and the decaying solution inward from $x=45$, and match at $x=1$. Carry the hyperfine and overlap integrals along as extra equations. The piece of the hyperfine integral below the starting point falls off only as $x^{2\gamma-1}$ for $\kappa=-1$ and must be added analytically from the power law.

For $\kappa=2$ the two homogeneous solutions are independent, and a $2\times2$ system fixes their coefficients. For $\kappa=-1$ both equal $\phi_a$, which is your singular system. The boundary-term identity of the $\kappa=2$ section, applied to $\phi_a$ and the particular solutions, shows that the mismatch $\Delta$ at the matching point has $p\Delta_Q-q\Delta_P$ proportional to $\langle\phi_a|r\tau-\lambda|\phi_a\rangle=0$. The mismatch is thus a multiple of $\phi_a$. Match $D_P$ with one coefficient, treat continuity of $D_Q$ as a test, and finally subtract the overlap times $R^{(-2)}_{aa}$.

The numerical check below does this. It verifies the angular factors by quadrature over the sphere with explicit spinors, and the closed solutions, channel sums and series by symbolic algebra; the next coefficient comes out as $3269/1728$. It integrates the radial equations for $Z=1$, $30$, $90$ and $4,8,\dots,32$. The worst relative deviation from the closed forms is $3.8\times10^{-13}$ and the worst matching defect is $5.2\times10^{-14}$. The $\kappa=2$ comparison is independent in a strong sense, since the formula was derived from the other source. A polynomial of degree 7 in $z^2$ through the eight numerical values at $Z=4,\dots,32$ has coefficients $0.333333333$, $0.8981481$ and $1.33796$, equal in all printed digits to $1/3$, $97/108$ and $289/216$.

### Worked example: Zn$^{29+}$

With $\alpha=7.2973525643\times10^{-3}$ ($c=137.035999$) and $Z=30$: $z=0.2189206$, $z^2=0.047926219$, $\gamma=0.97574268$. The binding energy is $c^2(1-\gamma)=Z^2/(1+\gamma)=455.52491\ E_h=12395.464$ eV. The mean radius is $(2\gamma+1)/60=0.049191$ bohr $=0.026031$ Å. Also $\lambda=-1.0769015\times10^{-2}$ bohr and $g=1.9676569$.

The prefactor is $Z\alpha^2=1597.54063$ ppm. The channel sums are

$$\frac{S_{-1}}{Z\alpha^2}=\frac3{2(0.97574268)-1}-\frac2{0.97574268}-\frac12=0.6032442,\qquad\frac{S_2}{Z\alpha^2}=\frac{2.97574268}{3(1.97574268)}=0.5020463,$$

and the radial integration gives the same to nine decimals ($0.603244220$ and $0.502046262$). Then $\tfrac49(0.6032442)(1597.54063)=428.314$ ppm and $\tfrac29(0.5020463)(1597.54063)=178.231$ ppm, so $\sigma=606.545$ ppm.

The series terms are $1597.54063/3=532.514$ ppm, $1597.54063\times0.8981481\times0.047926219=68.766$ ppm and $1597.54063\times1.33796\times(0.047926219)^2=4.910$ ppm. Two terms give $601.279$ ppm, low by $0.87\,\%$ of the exact value, and three give $606.189$ ppm. The exact value is $1.139$ times the Lamb term.

For chosen inputs $B=11.7$ T $=4.977627\times10^{-5}$ a.u. and $\mu=1\,\mu_N=2.723085\times10^{-4}$ a.u., the bare product is $\mu B=1.35545\times10^{-8}E_h=3.68837\times10^{-7}$ eV. The shielding energy is $606.545\times10^{-6}\times1.35545\times10^{-8}=8.2214\times10^{-12}E_h=2.2372\times10^{-10}$ eV.

For $Z=1$ the model gives $\sigma=17.75045+0.00255=17.75300$ ppm, and two terms agree with the closed form in all printed digits. These digits describe the model, not the hydrogen atom: the neglected recoil already rescales $\langle 1/r\rangle$ at the relative order of the electron-to-proton mass ratio, about $5\times10^{-4}$, which exceeds the relativistic term, $1.4\times10^{-4}$ of the Lamb value. For Th$^{89+}$, $z^2=0.43134$, $\gamma=0.75410$, the binding energy is $4617.758\ E_h=125655.6$ eV and $\langle r\rangle=0.007374$ Å. Here $S_{-1}/Z\alpha^2=2.751056$ while $S_2/Z\alpha^2$ has moved only to $0.523365$; the channels give $5859.90$ and $557.40$ ppm, and $\sigma=6417.30$ ppm, or $4.017$ times the Lamb term. The series terms are $1597.54$, $1856.68$ and $1193.02$ ppm. The second exceeds the first, the two-term sum $3454.22$ ppm is low by $46\,\%$ of the exact value, and three terms reach only $4647.24$ ppm. The series still converges there, but slowly, and the closed form should be used.

The closed-form values above belong to the point-nucleus model and not to the real ions, and their digits serve only to reproduce the calculation. The thorium shielding is a clear case. Its growth comes from the $t_0$ term, $\tfrac12w(v_0)\langle r^{-2}\rangle=Z\alpha^2(1-\gamma^2)(2\gamma+1)/[\gamma(2\gamma-1)]=2.82\,Z\alpha^2$, while the $v_1$ term gives $-0.07\,Z\alpha^2$. The integrand $r^{2\gamma-2}e^{-2Zr}$ of that term is singular at the origin, and the fraction of it inside a small radius $R$ is about $(2ZR)^{2\gamma-1}/\Gamma(2\gamma)$. For a nuclear radius near $7.5$ fm, $ZR\approx0.013$ and this fraction is about one sixth, which is the part lying where the finite charge and magnetization distributions of a real nucleus remove the singularity. A uniformly charged sphere of radius $7.5$ fm lowers the thorium $\sigma$ by about $16\,\%$, and by about $18\,\%$ (to roughly $5260$ ppm) if it is also uniformly magnetized; for zinc, with radius $5.1$ fm, the same models lower $\sigma$ by about $0.6$ and $0.9$ ppm. Recoil and QED corrections are also absent, and in an ion with one unpaired electron $\sigma$ is seen only as a small correction to the nuclear Zeeman term of the Breit–Rabi levels.

## Table of computed values

```
alpha = 7.2973525643e-03, c = 137.035999 a.u.
1 Eh = 27.211386 eV, 1 bohr = 0.529177 angstrom
limit Z < sqrt(3)/(2 alpha) = 118.677
angular weights A_-1^2 = 4/9, A_2^2 = 2/9 (dimensionless)
exact series coefficients: 1/3 97/108 289/216 3269/1728
exact decimals: 0.333333333 0.8981481 1.33796
fitted (Z=4..32): 0.333333333 0.8981481 1.33796
worst rel. error numerics vs closed form = 3.8e-13
worst matching defect (kappa=-1) = 5.2e-14
input B = 11.7 T = 4.977627e-05 a.u.; mu = 1 mu_N = 2.723085e-04 a.u.
bare mu*B = 1.35545e-08 Eh = 3.68837e-07 eV
--- H: Z = 1, z = 0.0072974, z^2 = 5.3251354e-05, gamma = 0.99997337
 binding = 0.50001 Eh = 13.606 eV
 <r> = 1.499973 bohr = 0.793752 angstrom
 lambda = -1.0945835e-02 bohr, Breit g = 1.9999645
 Z alpha^2 = 53.25135 ppm
 S_-1/(Z a^2): numeric 0.500106511, closed 0.500106511
 S_2 /(Z a^2): numeric 0.500002219, closed 0.500002219
 channels: 4/9 S_-1 = 11.83616 ppm, 2/9 S_2 = 5.91684 ppm
 sigma: numeric 17.75300 ppm, closed 17.75300 ppm
 series terms: 17.75045, 0.00255, 0.00000 ppm
 partial sums: 2 terms 17.75300, 3 terms 17.75300 ppm
 sigma/Lamb = 1.00014, 2-term error = -0.0000 %
 sigma*mu*B = 2.4063e-13 Eh = 6.5480e-12 eV
--- Zn29+: Z = 30, z = 0.2189206, z^2 = 4.7926219e-02, gamma = 0.97574268
 binding = 455.52491 Eh = 12395.464 eV
 <r> = 0.049191 bohr = 0.026031 angstrom
 lambda = -1.0769015e-02 bohr, Breit g = 1.9676569
 Z alpha^2 = 1597.54063 ppm
 S_-1/(Z a^2): numeric 0.603244220, closed 0.603244220
 S_2 /(Z a^2): numeric 0.502046262, closed 0.502046262
 channels: 4/9 S_-1 = 428.31429 ppm, 2/9 S_2 = 178.23096 ppm
 sigma: numeric 606.54525 ppm, closed 606.54525 ppm
 series terms: 532.51354, 68.76589, 4.90956 ppm
 partial sums: 2 terms 601.27943, 3 terms 606.18899 ppm
 sigma/Lamb = 1.13902, 2-term error = -0.8682 %
 sigma*mu*B = 8.2214e-12 Eh = 2.2372e-10 eV
--- Th89+: Z = 90, z = 0.6567617, z^2 = 4.3133597e-01, gamma = 0.75409816
 binding = 4617.75755 Eh = 125655.584 eV
 <r> = 0.013934 bohr = 0.007374 angstrom
 lambda = -9.1515964e-03 bohr, Breit g = 1.6721309
 Z alpha^2 = 4792.62190 ppm
 S_-1/(Z a^2): numeric 2.751055927, closed 2.751055927
 S_2 /(Z a^2): numeric 0.523364508, closed 0.523364508
 channels: 4/9 S_-1 = 5859.89817 ppm, 2/9 S_2 = 557.39738 ppm
 sigma: numeric 6417.29555 ppm, closed 6417.29555 ppm
 series terms: 1597.54063, 1856.67899, 1193.02245 ppm
 partial sums: 2 terms 3454.21963, 3 terms 4647.24207 ppm
 sigma/Lamb = 4.01698, 2-term error = -46.1733 %
 sigma*mu*B = 8.6983e-11 Eh = 2.3669e-09 eV
```
